# How the Surface-Diffusion Instability of a Stressed Solid Scales with Stress: test program

```python
# Result under test: for a stressed solid whose surface moves by surface diffusion,
#   fastest wavelength = 4 pi Ep gamma / (3 sigma^2),
#   e-folding time     = 16 Ep^4 gamma^3 / (27 K sigma^8),
# so doubling sigma divides the wavelength by 4 and the time by 256.
# sigma: in-plane stress; Ep = E/(1-nu^2): plane-strain modulus; gamma: surface energy;
# K = D c Omega^2/(kB T): surface mobility; D: diffusivity of surface atoms;
# c: their areal density; Omega: atomic volume; k: ripple wavenumber.
# Units: nm, GPa, s. Then 1 J/m^2 = 1 GPa nm and 1 GPa nm^3 = 1e-18 J.
import numpy as np
from numpy.polynomial import laguerre
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.optimize import minimize_scalar, brentq

# Rough typical values for a silicon-rich SiGe film on Si(001)
young, poisson, gamma = 130.0, 0.28, 1.2
temperature, diffusivity_cm2 = 900.0, 1e-10
site_density, atom_volume = 6.8, 0.020
stress_1 = 1.0
stress_2 = 2 * stress_1
amplitude = 0.1
kT = k_boltzmann * temperature / 1e-18
mobility = diffusivity_cm2 * 1e14 * site_density * atom_volume**2 / kT
plane_modulus = young / (1 - poisson**2)


def stiffness(c11, c13, c33, c55):
    return np.array([[c11, c13, 0], [c13, c33, 0], [0, 0, c55]], float)


lame = young / ((1 + poisson) * (1 - 2 * poisson))
isotropic = stiffness(lame * (1 - poisson), lame * poisson,
                      lame * (1 - poisson), young / (2 * (1 + poisson)))
C11, C12, C44 = 166.0, 64.0, 80.0   # rough cubic constants of silicon, GPa
cubic_100 = stiffness(C11, C12, C11, C44)
cubic_110 = stiffness((C11 + C12 + 2 * C44) / 2, C12, C11, C44)

theta = 2 * np.pi * np.arange(32) / 32
nodes, weights = laguerre.laggauss(60)
depth = np.concatenate(([0.0], nodes))           # k times depth below surface
depth_weight = np.concatenate(([0.0], weights * np.exp(nodes)))


def relax(k, stress, stiff, polys=3):
    """Minimize elastic energy in the wavy domain z < a cos(kx).
    Displacements: first harmonic in x, polynomial times exp(kz) in depth;
    omitted harmonics change the results only at relative order (ka)^2.
    Returns energy density and stress_xx along the surface (density relative
    to the flat state), and the energy change per area."""
    kz = k * amplitude * np.cos(theta)[:, None] - depth[None, :]
    cosine, sine = np.cos(theta)[:, None], np.sin(theta)[:, None]
    basis = []
    for m in range(polys):
        unit = np.zeros(m + 1)
        unit[m] = 1.0
        value = laguerre.lagval(-2 * kz, unit)
        slope = laguerre.lagval(-2 * kz, laguerre.lagder(unit))
        shape = np.exp(kz) * value
        dshape = np.exp(kz) * (value - 2 * slope)
        zero = np.zeros_like(kz)
        basis.append([shape * cosine, zero, dshape * sine])
        basis.append([zero, dshape * cosine, -shape * sine])
    basis = np.array(basis)
    count = len(basis)
    stressed = np.einsum('pq,aqxt->apxt', stiff, basis)
    matrix = ((basis * depth_weight).reshape(count, -1)
              @ stressed.reshape(count, -1).T)
    load = stress * (basis[:, 0] * depth_weight).sum(axis=(1, 2))
    coeff = np.linalg.solve(matrix, -load)
    strain = np.einsum('a,apx->px', coeff, basis[:, :, :, 0])
    extra = stiff @ strain
    density = stress * strain[0] + 0.5 * (strain * extra).sum(axis=0)
    energy = 0.5 * coeff @ load / (len(theta) * k)
    return density, stress + extra[0], energy


def derivative(values, k):
    order = np.fft.fftfreq(len(values), 1 / len(values))
    order[len(values) // 2] = 0
    return np.fft.ifft(1j * k * order * np.fft.fft(values)).real


def growth_rate(k, stress, stiff=isotropic, polys=3, diffusion=True):
    """Growth rate from the chemical potential on the actual curved surface."""
    density = relax(k, stress, stiff, polys)[0]
    slope = -k * amplitude * np.sin(theta)
    second = -k**2 * amplitude * np.cos(theta)
    arc = np.sqrt(1 + slope**2)
    potential = density - gamma * second / arc**3
    if diffusion:
        velocity = mobility * derivative(derivative(potential, k) / arc, k)
    else:                                  # evaporation-condensation, unit rate
        velocity = -arc * potential
    return 2 * np.mean(velocity * np.cos(theta)) / amplitude


def fastest(stress, **options):
    found = minimize_scalar(lambda k: -growth_rate(k, stress, **options),
                            bounds=(0.001, 0.08), method='bounded',
                            options={'xatol': 1e-8})
    return found.x, -found.fun


def close(a, b, tol=1e-3):
    return abs(a - b) <= tol * abs(b)


def critical_k(stress):
    return 2 * stress**2 / (plane_modulus * gamma)


def wavelength_formula(stress, surface=gamma):
    return 4 * np.pi * plane_modulus * surface / (3 * stress**2)


def time_formula(stress, surface=gamma):
    return 16 * plane_modulus**4 * surface**3 / (27 * mobility * stress**8)


# Surface stress, energy density and total energy of a small ripple
k_test = 0.01
density, surface_stress, energy = relax(k_test, stress_1, isotropic)
ka = k_test * amplitude
stress_factor = (surface_stress[16] - surface_stress[0]) / (2 * ka * stress_1)
density_amp = 2 * np.mean(density * np.cos(theta))
assert close(stress_factor, 2)
assert close(density_amp, -2 * stress_1**2 * ka / plane_modulus)
assert close(energy, -stress_1**2 * ka * amplitude / (2 * plane_modulus))

# Total energy changes sign at the critical wavenumber
for factor, sign in ((0.99, -1), (1.01, 1)):
    k = factor * critical_k(stress_1)
    stretch = np.mean(np.sqrt(1 + (k * amplitude * np.sin(theta))**2) - 1)
    assert sign * (relax(k, stress_1, isotropic)[2] + gamma * stretch) > 0

# Dispersion law at several wavenumbers, including decaying ripples
for factor in (0.3, 0.6, 1.5):
    kc = critical_k(stress_1)
    k = factor * kc
    assert close(growth_rate(k, stress_1), mobility * gamma * k**3 * (kc - k))
assert close(growth_rate(0.01, -stress_1), growth_rate(0.01, stress_1))

# Fastest mode found numerically at both stresses
k1, rate1 = fastest(stress_1)
k2, rate2 = fastest(stress_2)
for stress, k, rate in ((stress_1, k1, rate1), (stress_2, k2, rate2)):
    assert close(2 * np.pi / k, wavelength_formula(stress))
    assert close(1 / rate, time_formula(stress))
assert close(k2 / k1, 4) and close(rate2 / rate1, 256)
old_mode_gain = growth_rate(k1, stress_2) / rate1
assert close(old_mode_gain, 13)

# Other kinetics: same wavelength factor, different time factor
ke1, re1 = fastest(stress_1, diffusion=False)
ke2, re2 = fastest(stress_2, diffusion=False)
assert close(ke2 / ke1, 4) and close(re2 / re1, 16)

# Cubic elasticity: drive relative to the isotropic model, and scaling
drive = {}
for name, stiff in (('100', cubic_100), ('110', cubic_110)):
    amp8 = 2 * np.mean(relax(k_test, stress_1, stiff, 8)[0] * np.cos(theta))
    amp6 = 2 * np.mean(relax(k_test, stress_1, stiff, 6)[0] * np.cos(theta))
    assert close(amp8, amp6)
    drive[name] = amp8 / density_amp
kq1, rq1 = fastest(stress_1, stiff=cubic_100, polys=8)
kq2, rq2 = fastest(stress_2, stiff=cubic_100, polys=8)
assert close(kq2 / kq1, 4) and close(rq2 / rq1, 256)
assert close(rq1 / rate1, drive['100']**4, 2e-3)

# Equilibrium thickness for 60-degree misfit dislocations
burgers, cos_angle = 0.384, 0.5
shear = young / (2 * (1 + poisson))


def misfit(stress):
    return stress * (1 - poisson) / young


def film_energy(thickness, line_density, strain):
    left = strain - line_density * burgers * cos_angle
    line = (shear * burgers**2 * (1 - poisson * cos_angle**2)
            / (4 * np.pi * (1 - poisson)) * (np.log(thickness / burgers) + 1))
    return (young / (1 - poisson) * thickness * left**2
            + 2 * line_density * line)


def dislocation_thickness(stress):
    strain, step = misfit(stress), 1e-6
    thickness = brentq(lambda t: film_energy(t, step, strain)
                       - film_energy(t, -step, strain), 2, 1000)
    formula = (burgers * (1 - poisson * cos_angle**2)
               * (np.log(thickness / burgers) + 1)
               / (8 * np.pi * (1 + poisson) * strain * cos_angle))
    assert close(thickness, formula)
    return thickness


# Other neglected effects
activation_fraction, barrier_eV, warmer = 0.1, 1.0, 10.0
diffusion_shift = np.exp(activation_fraction * (stress_2 - stress_1)
                         * atom_volume / kT)
hot = temperature + warmer
heat_shift = (np.exp(barrier_eV * e_charge / k_boltzmann
                     * (1 / temperature - 1 / hot)) * temperature / hot)
stiff_time = time_formula(stress_1, 1.3 * gamma) / time_formula(stress_1)
stiff_wave = (wavelength_formula(stress_1, 1.3 * gamma)
              / wavelength_formula(stress_1))

print(f"Young modulus = {young:.0f} GPa; Poisson ratio = {poisson:.2f}")
print(f"plane-strain modulus = {plane_modulus:.1f} GPa")
print(f"surface energy = {gamma:.1f} J/m2; temperature = {temperature:.0f} K")
print(f"surface diffusivity = {diffusivity_cm2:.1e} cm2/s")
print(f"site density = {site_density:.1f} nm^-2")
print(f"atomic volume = {atom_volume:.3f} nm3; kT = {kT:.5f} GPa nm3")
print(f"mobility K = {mobility:.1f} nm3/(GPa s)")
print(f"test ripple amplitude = {amplitude:.1f} nm")
print(f"surface stress factor (numerical) = {stress_factor:.5f}")
for stress, k, rate in ((stress_1, k1, rate1), (stress_2, k2, rate2)):
    print(f"--- stress magnitude = {stress:.1f} GPa")
    print(f"misfit strain magnitude = {100 * misfit(stress):.3f} percent")
    print(f"Ge fraction (4.2 percent Si-Ge misfit) = {misfit(stress)/0.042:.2f}")
    print(f"critical wavenumber = {critical_k(stress):.5f} nm^-1")
    print(f"critical wavelength = {2*np.pi/critical_k(stress):.1f} nm")
    print(f"fastest wavenumber, formula = {0.75*critical_k(stress):.5f} nm^-1")
    print(f"fastest wavelength, formula = {wavelength_formula(stress):.1f} nm")
    print(f"fastest wavelength, numerical = {2 * np.pi / k:.1f} nm")
    tau = time_formula(stress)
    print(f"e-folding time, formula = {tau:.4g} s = {tau / 3600:.3g} h")
    print(f"e-folding time, numerical = {1 / rate:.4g} s")
    print(f"growth time 0.1 to 1 nm = {np.log(10) * tau / 3600:.3g} h")
    print(f"slope k*a at 1 nm amplitude = {k * 1.0:.4f}")
    print(f"dislocation thickness = {dislocation_thickness(stress):.1f} nm")
print("--- effect of doubling the stress (numerical)")
print(f"wavelength divided by = {k2 / k1:.4f}")
print(f"time divided by = {rate2 / rate1:.2f}")
print(f"old fastest wavelength: rate times = {old_mode_gain:.3f}")
print(f"evaporation kinetics: time divided by = {re2 / re1:.3f}")
print(f"evaporation kinetics: wavelength divided by = {ke2 / ke1:.3f}")
print(f"cubic [100]: time divided by = {rq2 / rq1:.2f}")
print("--- neglected effects")
print(f"cubic C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
for name in drive:
    print(f"cubic/isotropic drive [{name}] = {drive[name]:.3f}; "
          f"rate ratio = {drive[name]**4:.3f}")
print(f"diffusivity change on doubling, 0.1 Omega = {diffusion_shift:.3f}")
print(f"time factor then = {256 / diffusion_shift:.0f}"
      f" to {256 * diffusion_shift:.0f}")
print(f"30 percent stiffer surface: wavelength x {stiff_wave:.2f},"
      f" time x {stiff_time:.2f}")
print(f"10 K hotter, 1 eV barrier: rate x {heat_shift:.3f}")
print("verified")
```

It prints:

```
Young modulus = 130 GPa; Poisson ratio = 0.28
plane-strain modulus = 141.1 GPa
surface energy = 1.2 J/m2; temperature = 900 K
surface diffusivity = 1.0e-10 cm2/s
site density = 6.8 nm^-2
atomic volume = 0.020 nm3; kT = 0.01243 GPa nm3
mobility K = 2189.0 nm3/(GPa s)
test ripple amplitude = 0.1 nm
surface stress factor (numerical) = 2.00000
--- stress magnitude = 1.0 GPa
misfit strain magnitude = 0.554 percent
Ge fraction (4.2 percent Si-Ge misfit) = 0.13
critical wavenumber = 0.01182 nm^-1
critical wavelength = 531.8 nm
fastest wavenumber, formula = 0.00886 nm^-1
fastest wavelength, formula = 709.0 nm
fastest wavelength, numerical = 709.0 nm
e-folding time, formula = 1.852e+05 s = 51.4 h
e-folding time, numerical = 1.852e+05 s
growth time 0.1 to 1 nm = 118 h
slope k*a at 1 nm amplitude = 0.0089
dislocation thickness = 19.8 nm
--- stress magnitude = 2.0 GPa
misfit strain magnitude = 1.108 percent
Ge fraction (4.2 percent Si-Ge misfit) = 0.26
critical wavenumber = 0.04726 nm^-1
critical wavelength = 132.9 nm
fastest wavenumber, formula = 0.03545 nm^-1
fastest wavelength, formula = 177.3 nm
fastest wavelength, numerical = 177.3 nm
e-folding time, formula = 723.5 s = 0.201 h
e-folding time, numerical = 723.7 s
growth time 0.1 to 1 nm = 0.463 h
slope k*a at 1 nm amplitude = 0.0354
dislocation thickness = 8.1 nm
--- effect of doubling the stress (numerical)
wavelength divided by = 3.9996
time divided by = 255.94
old fastest wavelength: rate times = 13.000
evaporation kinetics: time divided by = 15.999
evaporation kinetics: wavelength divided by = 4.000
cubic [100]: time divided by = 255.97
--- neglected effects
cubic C11, C12, C44 = 166, 64, 80 GPa
cubic/isotropic drive [100] = 0.864; rate ratio = 0.557
cubic/isotropic drive [110] = 0.778; rate ratio = 0.365
diffusivity change on doubling, 0.1 Omega = 1.175
time factor then = 218 to 301
30 percent stiffer surface: wavelength x 1.30, time x 2.20
10 K hotter, 1 eV barrier: rate x 1.140
verified
```
